# Why Mulliken-projected densities of states can be negative and Löwdin's cannot: test program

```python
# Result under test: Mulliken weights M_i = Re[c_i^* (S c)_i] of a state can be
# negative when orbitals overlap; Lowdin weights |(S^(1/2) c)_i|^2 cannot.
# For two orbitals a negative M occurs exactly when H12/S12 lies between
# H11/S11 and H22/S22.  S: overlap, H: Hamiltonian, c: coefficients.
# Example: silicon-like local pseudopotential, s and p Gaussians of width w.
# Energies in eV, lengths in nm; wave vectors q are in units of Q = 2 pi / a.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

A_LAT = 0.543
V3, V8, V11 = -2.9, 0.5, 1.1
W_DIFFUSE, W_COMPACT = 0.14, 0.10
Q = 2 * np.pi / A_LAT
KIN = const.hbar**2 * (Q * 1e9)**2 / (2 * const.m_e) / const.e
VOLUME = A_LAT**3 / 4
CUT = 20.0

# Reciprocal lattice of fcc: integer triples, all even or all odd.
r = np.arange(-6, 7)
triples = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
same_parity = np.all(triples % 2 == triples[:, :1] % 2, axis=1)
G = triples[same_parity & ((triples**2).sum(1) <= 40)]
diff = G[:, None, :] - G[None, :, :]
diff2 = (diff**2).sum(-1)
form = V3 * (diff2 == 3) + V8 * (diff2 == 8) + V11 * (diff2 == 11)
POT = form * np.cos(np.pi / 4 * diff.sum(-1))


def plane_waves(k, scale=1.0):
    """Wave vectors and plane-wave Hamiltonian at k."""
    q = k + G
    keep = (q**2).sum(1) <= CUT + 1e-9
    q = q[keep]
    ham = np.diag(KIN * (q**2).sum(1)) + scale * POT[np.ix_(keep, keep)]
    return q, ham


def orbitals(q, w):
    """Columns: s, px, py, pz on atom A (+tau), then on atom B (-tau)."""
    s = (4 * np.pi * w**2)**0.75 / np.sqrt(VOLUME)
    s = s * np.exp(-(q**2).sum(1) * Q**2 * w**2 / 2)
    shell = np.column_stack([s] + [-1j * np.sqrt(2) * w * Q * q[:, j] * s
                                   for j in range(3)])
    phase = np.exp(-1j * np.pi / 4 * q.sum(1))[:, None]
    return np.hstack([shell * phase, shell * phase.conj()])


def analyse(B, ham):
    """Energies, coefficients, overlap, Mulliken and Lowdin weights."""
    S = B.conj().T @ B
    H = B.conj().T @ ham @ B
    S, H = (S + S.conj().T) / 2, (H + H.conj().T) / 2
    E, C = eigh(H, S)
    mull = (C.conj() * (S @ C)).real
    val, vec = np.linalg.eigh(S)
    root = (vec * np.sqrt(val)) @ vec.conj().T
    low = np.abs(root @ C)**2
    return E, C, S, H, mull, low


# 1. Random real two-orbital problems: rule for the sign of the weights.
rng = np.random.default_rng(4)
count_negative = 0
for _ in range(2000):
    e1, e2 = rng.uniform(-15, 5, 2)
    s12 = rng.uniform(0.05, 0.9) * rng.choice([-1, 1])
    ratio = rng.uniform(-25, 15)
    Hm = np.array([[e1, ratio * s12], [ratio * s12, e2]])
    Sm = np.array([[1, s12], [s12, 1]])
    E, C = eigh(Hm, Sm)
    M = C * (Sm @ C)
    if min(abs(ratio - e1), abs(ratio - e2)) < 1e-6:
        continue
    inside = min(e1, e2) < ratio < max(e1, e2)
    assert (M.min() < 0) == inside
    if C[0, 0] * C[1, 0] * s12 > 0:      # lower state bonding
        assert M.min() > 0
    for n in range(2):                   # negative weight => antibonding
        if M[:, n].min() < 0:
            assert C[0, n] * C[1, n] * s12 < 0
    count_negative += inside
assert 0 < count_negative < 2000
Sm = np.array([[1, 0.5], [0.5, 1]])
E, C = eigh(np.array([[-10, -8], [-8, -10.0]]), Sm)
equal_pair = C[:, 1] * (Sm @ C[:, 1])
assert C[0, 1] * C[1, 1] < 0 and np.allclose(equal_pair, 0.5)

# 2. Plane-wave overlaps against real-space lattice sums.
k_test = np.array([0.31, -0.17, 0.23])
q, ham = plane_waves(k_test)
n = np.arange(-8, 9)
cells = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
R = cells @ (np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) * A_LAT / 2)
d = R - A_LAT / 4                        # from atom A to atom B
bloch = np.exp(1j * Q * (R @ k_test))
for w in (W_DIFFUSE, W_COMPACT):
    B = orbitals(q, w)
    S = B.conj().T @ B
    gauss = np.exp(-(d**2).sum(1) / (4 * w**2))
    assert abs(S[0, 4] - (bloch * gauss).sum()) < 1e-6
    sp = -(bloch * gauss * d[:, 0]).sum() / (np.sqrt(2) * w)
    assert abs(S[0, 5] - sp) < 1e-6

# 3. Lower bound of a Mulliken weight, and Lowdin by explicit projection.
B = orbitals(q, W_DIFFUSE)
E, C, S, H, mull, low = analyse(B, ham)
S_inv = np.linalg.inv(S)
for i in range(8):
    pick = np.zeros((8, 8))
    pick[i, i] = 1
    lowest = eigh((pick @ S + S @ pick) / 2, S, eigvals_only=True)[0]
    bound = (1 - np.sqrt((S[i, i] * S_inv[i, i]).real)) / 2
    assert abs(lowest - bound) < 1e-6 * max(1, abs(bound))
    assert bound < 0 and mull[i].min() >= bound - 1e-8
val, vec = np.linalg.eigh(S)
ortho = B @ (vec / np.sqrt(val)) @ vec.conj().T
assert np.allclose(ortho.conj().T @ ortho, np.eye(8), atol=1e-8)
assert np.allclose(np.abs(ortho.conj().T @ (B @ C))**2, low, atol=1e-7)

# 4. The s-px pair at X, from symmetry-adapted Bloch sums.
X = np.array([1.0, 0.0, 0.0])
PAIR = np.zeros((8, 2))
PAIR[[0, 4], 0] = 1 / np.sqrt(2)
PAIR[5, 1], PAIR[1, 1] = 1 / np.sqrt(2), -1 / np.sqrt(2)


def x_pair(w, scale=1.0):
    q, ham = plane_waves(X, scale)
    B = (orbitals(q, w) @ PAIR)
    assert np.abs(B.imag).max() < 1e-10
    return analyse(B.real, ham)


q_x, ham_x = plane_waves(X)
pw_x = np.linalg.eigvalsh(ham_x)
valence_top = np.linalg.eigvalsh(plane_waves(np.zeros(3))[1])[3]
pair_data = {}
for w in (W_DIFFUSE, W_COMPACT):
    E, C, S, H, mull, low = x_pair(w)
    full = analyse(orbitals(q_x, w), ham_x)[0]
    assert all(np.abs(full - e).min() < 1e-6 for e in E)
    levels = np.diag(H) / np.diag(S)
    ratio = H[0, 1] / S[0, 1]
    product = (S[0, 0] * S[1, 1] * S[0, 1]**2 * (ratio - levels[0])
               * (ratio - levels[1])
               / (np.linalg.det(S)**2 * (E[1] - E[0])**2))
    assert np.allclose(mull[0] * mull[1], product, atol=1e-7)
    pair_data[w] = (E, C, S, levels, ratio, mull, low)
assert pair_data[W_DIFFUSE][5][0, 1] < 0 < pair_data[W_COMPACT][5][0, 1]

# 5. Two-wave estimate of the weight and of the width where it vanishes.
beta = 0.5 * np.arctan2(2 * np.sqrt(2) * abs(V3), KIN + V8)
alpha = np.arctan(np.sqrt(2) * np.exp(-(Q * W_DIFFUSE)**2 / 2))
estimate = np.cos(beta) * np.sin(alpha - beta) / np.sin(alpha)
exact = pair_data[W_DIFFUSE][5][0, 1]
# Tolerance covers the shorter waves that the estimate drops.
assert abs(estimate - exact) < 0.1
w_zero = brentq(lambda w: x_pair(w)[4][0, 1], W_COMPACT, W_DIFFUSE)
w_zero_est = np.sqrt(2 * np.log(np.sqrt(2) / np.tan(beta))) / Q
assert abs(w_zero_est / w_zero - 1) < 0.1

# 6. Projected density of states on a shifted mesh.
N_MESH, SIGMA = 8, 0.2
frac = (np.arange(N_MESH) + 0.5) / N_MESH - 0.5
mesh = np.array(np.meshgrid(frac, frac, frac, indexing="ij")).reshape(3, -1).T
mesh = mesh @ np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
energy = np.linspace(0, 6, 301)
dos = {}
for w in (W_DIFFUSE, W_COMPACT):
    g_m, g_l, g_all = (np.zeros_like(energy) for _ in range(3))
    lowest_weight, errors = 1.0, []
    for j, k in enumerate(mesh):
        q, ham = plane_waves(k)
        E, C, S, H, mull, low = analyse(orbitals(q, w), ham)
        for weights in (mull, low):
            assert np.allclose(weights.sum(0), 1, atol=1e-6)
        assert np.allclose(mull.sum(1), 1, atol=1e-6)
        s_m, s_l = mull[[0, 4]].sum(0), low[[0, 4]].sum(0)
        lowest_weight = min(lowest_weight, s_m.min())
        peak = np.exp(-(energy[:, None] - E + valence_top)**2 / (2 * SIGMA**2))
        peak /= SIGMA * np.sqrt(2 * np.pi) * len(mesh)
        g_m += peak @ s_m
        g_l += peak @ s_l
        g_all += peak.sum(1)
        if j % 37 == 0:
            ref = np.linalg.eigvalsh(ham)[:8]
            assert np.all(E - ref > -1e-6)
            errors.append((E - ref)[:4].mean())
    assert g_l.min() >= 0
    dos[w] = (g_m, g_l, g_all, lowest_weight, np.mean(errors))
assert dos[W_DIFFUSE][0].min() < 0

# 7. Report.
print(f"lattice constant {A_LAT} nm; form factors {V3}, {V8}, {V11} eV")
print(f"hbar^2 Q^2/2m = {KIN:.3f} eV; mesh {N_MESH}^3; broadening {SIGMA} eV")
print(f"equal pair, antibonding: Mulliken {equal_pair[0]:.3f}, "
      f"{equal_pair[1]:.3f}")
print(f"plane waves: X upper s-p level {pw_x[4] - valence_top:.3f} eV "
      "above valence top")
for w in (W_DIFFUSE, W_COMPACT):
    E, C, S, levels, ratio, mull, low = pair_data[w]
    norm = np.sqrt(np.diag(S))
    c = C[:, 1] * norm * np.sign(C[0, 1])
    amp = (S @ C[:, 1]) / norm * np.sign(C[0, 1])
    s_norm = S[0, 1] / (norm[0] * norm[1])
    print(f"--- width {w:.2f} nm, X point, energies from plane-wave valence top")
    print(f"normalized s-p overlap {s_norm:.4f}")
    print(f"s level {levels[0] - valence_top:.3f}, p level "
          f"{levels[1] - valence_top:.3f}, H12/S12 "
          f"{ratio - valence_top:.3f} eV")
    print(f"eigenvalues {E[0] - valence_top:.3f}, "
          f"{E[1] - valence_top:.3f} eV")
    print(f"upper state coefficients (unit Bloch sums): s {c[0]:.4f}, "
          f"p {c[1]:.4f}")
    print(f"upper state amplitudes <s|psi> {amp[0]:.4f}, "
          f"<p|psi> {amp[1]:.4f}")
    print(f"upper state s: net term {c[0]**2:.4f}, overlap term "
          f"{c[0] * c[1] * s_norm:.4f}")
    for name, col in (("lower", 0), ("upper", 1)):
        print(f"{name}: Mulliken s {mull[0, col]:.4f}, p {mull[1, col]:.4f};"
              f" Lowdin s {low[0, col]:.4f}, p {low[1, col]:.4f}")
    g_m, g_l, g_all, lowest_weight, err = dos[w]
    i = g_m.argmin()
    print(f"lowest s-projected DOS, 0 to 6 eV: Mulliken {g_m[i]:.5f} "
          f"/eV at {energy[i]:.2f} eV")
    print(f"same energy: Lowdin {g_l[i]:.5f}, total {g_all[i]:.5f} /eV")
    print(f"lowest Mulliken s weight on mesh, all bands {lowest_weight:.3f}")
    print(f"mean valence-band basis error {err:.3f} eV; X upper level error "
          f"{E[1] - pw_x[4]:.3f} eV")
print("--- two-wave picture and sensitivity")
print(f"alpha {np.degrees(alpha):.2f} deg (width {W_DIFFUSE} nm), "
      f"beta {np.degrees(beta):.2f} deg")
print(f"upper s weight: estimate {estimate:.4f}, full pair {exact:.4f}")
print(f"width of zero s weight: {w_zero:.4f} nm, estimate "
      f"{w_zero_est:.4f} nm")
for scale in (0.9, 1.1):
    print(f"potential x {scale}: upper s weight, width {W_DIFFUSE} nm: "
          f"{x_pair(W_DIFFUSE, scale)[4][0, 1]:.4f}")
print("no test failed")
```

It prints:

```
lattice constant 0.543 nm; form factors -2.9, 0.5, 1.1 eV
hbar^2 Q^2/2m = 5.101 eV; mesh 8^3; broadening 0.2 eV
equal pair, antibonding: Mulliken 0.500, 0.500
plane waves: X upper s-p level 1.030 eV above valence top
--- width 0.14 nm, X point, energies from plane-wave valence top
normalized s-p overlap 0.9343
s level -7.344, p level -5.386, H12/S12 -6.904 eV
eigenvalues -7.485, 2.161 eV
upper state coefficients (unit Bloch sums): s 2.4819, p -2.7853
upper state amplitudes <s|psi> -0.1205, <p|psi> -0.4664
upper state s: net term 6.1598, overlap term -6.4589
lower: Mulliken s 1.2991, p -0.2991; Lowdin s 0.5577, p 0.4423
upper: Mulliken s -0.2991, p 1.2991; Lowdin s 0.4423, p 0.5577
lowest s-projected DOS, 0 to 6 eV: Mulliken -0.30947 /eV at 3.74 eV
same energy: Lowdin 0.24480, total 0.68866 /eV
lowest Mulliken s weight on mesh, all bands -1.511
mean valence-band basis error 1.235 eV; X upper level error 1.132 eV
--- width 0.10 nm, X point, energies from plane-wave valence top
normalized s-p overlap 0.7736
s level -7.108, p level -5.871, H12/S12 -9.121 eV
eigenvalues -7.731, 2.595 eV
upper state coefficients (unit Bloch sums): s 1.4289, p -1.5298
upper state amplitudes <s|psi> 0.2455, <p|psi> -0.4244
upper state s: net term 2.0418, overlap term -1.6910
lower: Mulliken s 0.6492, p 0.3508; Lowdin s 0.5263, p 0.4737
upper: Mulliken s 0.3508, p 0.6492; Lowdin s 0.4737, p 0.5263
lowest s-projected DOS, 0 to 6 eV: Mulliken 0.00000 /eV at 1.20 eV
same energy: Lowdin 0.00000, total 0.00284 /eV
lowest Mulliken s weight on mesh, all bands -0.000
mean valence-band basis error 0.597 eV; X upper level error 1.566 eV
--- two-wave picture and sensitivity
alpha 20.84 deg (width 0.14 nm), beta 27.84 deg
upper s weight: estimate -0.3025, full pair -0.2991
width of zero s weight: 0.1238 nm, estimate 0.1213 nm
potential x 0.9: upper s weight, width 0.14 nm: -0.2438
potential x 1.1: upper s weight, width 0.14 nm: -0.3457
no test failed
```
